Dopant Share Between Equal Silicon and Oxide Layers at Segregation Equilibrium

**Problem**

A silicon layer and an oxide layer are in contact and have equal thickness L. Together they hold a fixed dopant dose Q per unit area. At equilibrium their concentrations obey

C_Si / C_ox = m, with m = 0.3.

(a) What share of the total dopant is in the silicon at equilibrium?

(b) How long does the dopant take to reach that state, if L = 50 nm, Q = 1.0 × 10¹³ cm⁻², the diffusivities are D_Si = 1.0 nm²/s and D_ox = 0.1 nm²/s, and the interface passes dopant with a transfer velocity h = 0.1 nm/s?

(c) How does the share change if the layers differ in thickness, or if the dopant is no longer dilute?

The outer faces are sealed, the interface stores no dopant, and all the dopant can move between the layers. L is the thickness present at equilibrium, after any oxide growth has ended. The coefficient m is silicon over oxide; some conventions use the inverse. The parameters are round model values and describe no particular dopant.

**First estimate by scaling**

Since m is less than one, the oxide is the richer layer. Suppose, roughly, that it holds the whole dose. Then C_ox ≈ Q/L, the silicon concentration is C_Si ≈ mQ/L, and the silicon share is

f ≈ C_Si L / Q ≈ m = 0.3.

This must be too high, because the dopant in the silicon has been counted twice: once in the silicon and once in the oxide.

For the time, compare three scales:

L²/D_ox = 2500/0.1 = 25 000 s
L²/D_Si = 2500/1.0 = 2500 s
L/h = 50/0.1 = 500 s

Diffusion through the oxide is the slowest process, so the estimate is 25 000 s, or about 6.9 h. Scaling does not supply the numerical factor.

**Exact solution: the equilibrium share**

*Why the concentrations differ.* Let each layer have N dopant sites per volume, with occupied fractions x_Si = C_Si/N and x_ox = C_ox/N. Let a dopant atom cost an extra energy E in silicon. If the atoms interact only by excluding each other from a site, the free energy per area is

G = N L [E x_Si + kT s(x_Si) + kT s(x_ox)],
s(x) = x ln x + (1 − x) ln(1 − x).

The term kT s is minus the temperature times the mixing entropy per site. The dose is fixed, so x_Si + x_ox is fixed and dx_ox = −dx_Si. With s′(x) = ln[x/(1 − x)], the condition dG = 0 becomes

E + kT ln[x_Si/(1 − x_Si)] − kT ln[x_ox/(1 − x_ox)] = 0,

or

x_Si/(1 − x_Si) = exp(−E/kT) x_ox/(1 − x_ox).

Because s″(x) = 1/[x(1 − x)] is positive, G is convex and this stationary point is its one minimum. For a dilute dopant both factors 1 − x are close to one, which leaves

C_Si/C_ox = exp(−E/kT) = m.

Equilibrium thus equalizes the chemical potentials, not the concentrations. At 1273.15 K, where kT = 0.1097 eV, m = 0.3 corresponds to E = kT ln(1/0.3) = 0.1097 × 1.204 = 0.132 eV. This value rests on the equal site densities of the model. With different densities the dilute result is m = (N_Si/N_ox) exp(−E/kT). Silicon has 5.0 × 10²² atoms per cm³ and SiO₂ about 2.2 × 10²² formula units per cm³; taking these as the site densities, m = 0.3 would need E ≈ 0.22 eV. The dose balance below uses only m and is not affected.

*Dose balance.* At equilibrium each layer is uniform, since a gradient would drive a diffusion flux. For general thicknesses,

Q = C_Si L_Si + C_ox L_ox.

Replace C_Si by m C_ox:

Q = C_ox (m L_Si + L_ox), so C_ox = Q/(m L_Si + L_ox).

The silicon share is therefore

f = C_Si L_Si/Q = m L_Si/(m L_Si + L_ox).

For L_Si = L_ox = L the thickness cancels:

f = m/(1 + m) = 0.3/1.3 = 3/13 = 0.231.

About 23 percent of the dopant is in the silicon and about 77 percent is in the oxide. For the given dose,

C_ox = Q/[L(1 + m)] = 10¹³ cm⁻²/(5 × 10⁻⁶ cm × 1.3) = 1.54 × 10¹⁸ cm⁻³,
C_Si = 0.3 C_ox = 4.62 × 10¹⁷ cm⁻³.

The silicon holds 2.31 × 10¹² cm⁻² and the oxide 7.69 × 10¹² cm⁻². The first divided by the second is 0.3; the first divided by their sum is 0.231. The coefficient compares the layers with each other, whereas the share compares one layer with the total.

**Exact solution: the approach to equilibrium**

*The model.* Put the interface at x = 0, the silicon in 0 < x < L and the oxide in −L < x < 0. In each layer

∂C/∂t = D ∂²C/∂x².

Let J be the flux from silicon to oxide, which points towards negative x. Fick's law gives a flux −D ∂C/∂x towards positive x, so at the interface

J = D_Si C_Si′(0) = D_ox C_ox′(0) = h [C_Si(0) − m C_ox(0)].

The last form makes the flux vanish when the concentrations have their equilibrium ratio. At the sealed faces C′ = 0.

*Why the final state does not depend on the start.* Define

Φ = ½ ∫ C_Si² dx + ½ m ∫ C_ox² dx.

Differentiate in time, insert the diffusion equation and integrate by parts. The silicon has its interface at the lower limit, so its boundary term is −C_Si(0) J. The oxide has its interface at the upper limit, so its boundary term is +m C_ox(0) J. Hence

dΦ/dt = −D_Si ∫ (C_Si′)² dx − m D_ox ∫ (C_ox′)² dx − J [C_Si(0) − m C_ox(0)].

By the interface law the last term is −h [C_Si(0) − m C_ox(0)]². No term is positive, and all three vanish together only when both profiles are flat and C_Si = m C_ox. With the dose fixed, that is the single state found above.

The weight m matters. Start from equal concentrations c in both layers. At the end C_ox = 2c/(1 + m) and C_Si = 2mc/(1 + m), so

Φ(end)/Φ(start) = (m² + m) [2/(1 + m)]²/(1 + m) = 4m/(1 + m)² = 1.2/1.69 = 0.710.

Without the weight the ratio would be

(m² + 1) [2/(1 + m)]²/2 = 2(1 + m²)/(1 + m)² = 2.18/1.69 = 1.290.

The unweighted integral grows, because the dopant moves from an even distribution to an uneven one. The simulation at 16 h gives the same two ratios.

*The slowest mode.* Write the deviation from equilibrium as a sum of modes that decay as exp(−λt). The same integration by parts, applied to two different profiles, gives an expression symmetric in the two, so the rates λ are real; the sign of dΦ/dt shows that they are not negative. A mode that satisfies the sealed-face conditions is

c_Si = A cos[k_Si (L − x)], c_ox = B cos[k_ox (L + x)],
k_Si = √(λ/D_Si), k_ox = √(λ/D_ox).

Its interface flux, computed from each side, is

J = D_Si k_Si A sin(k_Si L) = −D_ox k_ox B sin(k_ox L).

Solve for A and B, and insert them in J = h [A cos(k_Si L) − m B cos(k_ox L)]. The minus sign in B turns the second term positive. Division by hJ gives

1/h = cot(k_Si L)/(D_Si k_Si) + m cot(k_ox L)/(D_ox k_ox).

The division requires J ≠ 0. A mode with J = 0 would need both sines to vanish, which for λ > 0 cannot happen before k_ox L reaches π.

Let y = kL in either layer. Each term is a positive constant times cot(y)/y, whose derivative is

−(y + sin y cos y)/(y² sin² y).

This is negative for y > 0, since y + ½ sin 2y > 0. Here the oxide has the smaller diffusivity, so k_ox L reaches π first. As λ rises from zero to that point, the right-hand side falls steadily from +∞ to −∞ and meets 1/h once. That crossing is the slowest nonzero rate:

λ = 2.211 × 10⁻⁴ s⁻¹, 1/λ = 4523 s = 1.26 h.

The root can be checked by hand. It gives k_ox L = 50 √(2.211 × 10⁻³) = 2.351 and k_Si L = 50 √(2.211 × 10⁻⁴) = 0.743. The silicon term is then 73.1 s/nm and the oxide term −63.1 s/nm. Their sum is 10.0 s/nm, which is 1/h.

The value k_ox L = 2.351 lies above π/2, so the oxide part of the mode changes sign inside the layer. A and B have opposite signs, because both sines are positive. Near the interface the oxide deviation therefore has the same sign as the silicon deviation, while at the outer face it has the opposite sign. Integrated from the outer face to the sign change, the oxide deviation is B/k_ox per area; integrated over the whole oxide it is B sin(k_ox L)/k_ox = 0.71 B/k_ox. The silicon holds the opposite of this net amount. Late in the process, about 71 percent of the deviation in the outer oxide is therefore removed by exchange with the silicon, and the other 29 percent by redistribution within the oxide.

**Numerical simulation**

Divide each layer into 100 cells of width Δ = 0.5 nm. Each face flux leaves one cell and enters its neighbour, so the total dose is conserved up to rounding. The interface face needs care, because the concentration jumps there. Let C_s and C_o be the values at the centres of the two adjacent cells, and let a star mark the values at the interface itself. Diffusion across each half cell gives

C_s* = C_s − JΔ/(2D_Si), C_o* = C_o + JΔ/(2D_ox).

Insert these in J/h = C_s* − m C_o* and collect the terms in J:

J = (C_s − m C_o)/[1/h + Δ/(2D_Si) + mΔ/(2D_ox)].

The bracket is 10 + 0.25 + 0.75 = 11 s/nm. The oxide resistance carries the factor m because the driving difference contains m C_o.

In a stationary state the outermost cell has one open face, whose flux must vanish; then the next face flux must vanish, and so on through the stack. The discrete equilibrium thus has flat layers with C_s = m C_o, and the cell width does not alter the final share. It does affect the rate, but here the matrix of the discrete system gives the same λ to the digits shown.

The simulated silicon share, in percent, is:

time: all in silicon / all in oxide / equal concentrations
0 h: 100.0 / 0.0 / 50.0
1 h: 43.8 / 16.8 / 30.3
4 h: 24.9 / 22.5 / 23.7
8 h: 23.2 / 23.1 / 23.1
16 h: 23.1 / 23.1 / 23.1

The columns are related. If each layer starts flat, dose conservation makes the initial deviations from equilibrium equal and opposite in the two layers. All such starts therefore have the same deviation profile up to a factor, and because the equations are linear the factor persists. Starting with everything in silicon, the share is initially 1 − f = 1/(1 + m) too high. Starting with everything in oxide, it is f = m/(1 + m) too low. The ratio of the deviations is −1/m = −3.33 at every time. At 1 h they are 43.84 − 23.08 = 20.76 and 16.85 − 23.08 = −6.23 percentage points, whose ratio is −3.33. The three columns are thus one relaxation curve seen at three scales, not three independent pieces of evidence. That other starting profiles reach the same end follows from the argument with Φ.

**Comparison of estimate and exact solution**

*The share.* The estimate was m and the exact result is m/(1 + m). Relative to the exact result, the estimate is too high by

m/[m/(1 + m)] − 1 = m,

which is 30 percent here. The estimate is good for m ≪ 1 and useless for m > 1, where it exceeds one. In the limit m ≫ 1 the roles are exchanged: the silicon holds nearly everything and the oxide share is close to 1/m.

The double counting can be removed step by step. If the silicon holds f, the oxide holds 1 − f, and for equal thicknesses f = m(1 − f). Starting from f = 0, repeated insertion gives 0.3, 0.21, 0.237, 0.229, and so on. Each step multiplies the error by −m, so the values alternate about 3/13 and converge to it for m < 1.

*The time.* The estimate was L²/D_ox = 25 000 s and the exact relaxation time is 4523 s. Since λ = D_ox k_ox²,

(L²/D_ox)/(1/λ) = (k_ox L)² = 2.351² = 5.53.

The scaling estimate picked the right process but is too long by this factor.

A sharper estimate follows from the mode equation. For small y, cot(y)/y ≈ 1/y² − 1/3, and y² = λL²/D, so each term simplifies:

1/h ≈ (1 + m)/(λL) − L/(3D_Si) − mL/(3D_ox).

Solving for the time,

1/λ ≈ L [1/h + L/(3D_Si) + mL/(3D_ox)]/(1 + m)
= 50 × (10 + 16.7 + 50)/1.3 = 2950 s = 0.82 h.

This is 35 percent below the exact 1/λ of the slowest mode. (For starts with flat layers it equals the mean relaxation time of the share, the time integral of the deviation divided by its initial value, which also counts the faster modes.) The omitted terms of cot(y)/y are all negative for 0 < y < π. They lower the right-hand side, which moves the root to a smaller λ and a longer time. The error is sizeable because k_ox L = 2.351 is not small. In the limit of a slow interface, where (1 + m)hL/D is far below one in each layer, y is small in both and the time tends to L/[h(1 + m)].

The relaxation time is not the time to completion, nor the time for the share deviation to fall to 1/e. For flat starts the slowest mode carries about 57 percent of the initial deviation and faster modes carry the rest, so the deviation falls to 1/e after about 2450 s and to 1 percent after about 5.1 h. After 4 h, starting with all dopant in silicon, the share is still 1.8 percentage points too high; after 8 h the excess is below 0.1 point. From the same start, a heat treatment of one hour would leave 44 percent in the silicon, far from the equilibrium value. These times also rest on the chosen diffusivities. When diffusion in the oxide is very slow, the relaxation time grows as 1/D_ox, so a dopant that hardly moves in the oxide may not reach the equilibrium share in any practical heat treatment.

**Other thicknesses and high concentration**

With r = L_Si/L_ox the general share is

f = mr/(1 + mr).

For silicon twice as thick as the oxide, f = 0.6/1.6 = 37.5 percent, which the simulation also gives. The share reaches one half at r = 1/m = 3.3 and tends to one for very thick silicon, although the concentration ratio stays at 0.3 throughout. A thick layer can hold most of the dopant while being the more weakly doped.

The dilute limit is well satisfied in the example. With N = 5.0 × 10²² cm⁻³ the oxide occupancy is 1.54 × 10¹⁸/(5.0 × 10²²) = 3 × 10⁻⁵, and direct minimization of G gives 23.08 percent. When site filling counts, the equilibrium condition rearranges to

C_Si/C_ox = m (1 − x_Si)/(1 − x_ox).

For m < 1 the oxide sites are fuller, so the ratio exceeds m and the silicon share rises. At a mean occupancy of 0.10 the minimum of G has x_Si = 0.050 and x_ox = 0.150. The ratio is then 0.3 × 0.950/0.850 = 0.335, and the share is 0.050/0.200, or 25 percent. This case shows the direction of the effect within the lattice model with equal site densities (with 2.2 × 10²² cm⁻³ sites in the oxide and the same dose and m, the share would be about 29 percent); at such concentrations a real dopant may also interact or form precipitates, which the model leaves out.

The other assumptions can fail too. If the interface traps a fraction q of the total dose, the layers share what is left, and the silicon holds (1 − q) m/(1 + m) of the total. If dopant escapes through an outer face, 3/13 can at best describe the dopant that remains, and then only if the loss is slow compared with the exchange between the layers. Dopant that cannot move must be left out of the balance and added afterwards to the layer that holds it. The remaining values are listed in the numerical output.

Numbers as computed

```
segregation coefficient C_si/C_ox: 0.3
thickness of each layer: 50 nm
total dose: 1.0e+13 cm^-2
diffusivity in silicon: 1.0 nm^2/s
diffusivity in oxide: 0.1 nm^2/s
interface transfer velocity: 0.1 nm/s
finite-volume cells per layer: 100
equilibrium silicon share, formula: 23.077 percent
equilibrium oxide share, formula: 76.923 percent
equilibrium C_si: 4.615e+17 cm^-3
equilibrium C_ox: 1.538e+18 cm^-3
dose in silicon: 2.308e+12 cm^-2
dose in oxide: 7.692e+12 cm^-2
simulated silicon share in percent, by starting state:
time (h)  all in silicon  all in oxide  equal concentrations
       0         100.000         0.000                50.000
       1          43.839        16.848                30.344
       2          31.986        20.404                26.195
       4          24.879        22.536                23.708
       8          23.152        23.055                23.103
      16          23.077        23.077                23.077
equal-concentration start, integrals at 16 h over value at 0 h:
  weighted by m in oxide: 0.7101
  unweighted: 1.2899
slowest rate, mode equation: 2.2109e-04 1/s
slowest rate, finite-volume matrix: 2.2109e-04 1/s
slowest rate, simulated decay 8 to 16 h: 2.2109e-04 1/s
slowest relaxation time: 1.256 h
silicon twice as thick, formula: 37.500 percent
silicon twice as thick, simulation at 64 h: 37.500 percent
lattice model temperature: 1273.15 K
lattice model kT: 0.1097 eV
extra site energy in silicon: 0.1321 eV
site density in each layer: 5.0e+22 cm^-3
dilute free-energy minimum, silicon share: 23.077 percent
dense case, mean site occupancy: 0.10
dense case, silicon occupancy: 0.0502
dense case, oxide occupancy: 0.1498
dense case, C_si/C_ox: 0.3351
dense case, silicon share: 25.102 percent
```
